# Why Molecular Gas Can Cool Plasma Electrons While Radical Production Rises: verification in Python

```python
"""
Result under test: in a self-sustained discharge at fixed electron power P,
raising the molecular fraction x can lower T = (2/3)<energy> while the radical
production by electron impact, R = 2 P x k_d / Lambda, rises.  Dissociation of M
by excited atoms A is not counted; it favours the lean mixture and could offset
the rise.  k_d: electron-impact dissociation rate coefficient;
Lambda: collisional energy loss per electron and per gas density (eV m3/s).
Particle balance ties the ionization coefficient to T and so limits the loss of
the tail; vibrational and electronic excitation of the molecules cool the body
of the distribution.
Model gas: argon-like atom A, nitrogen-like molecule M, round cross sections.
Internal units: energy eV, cross section 1e-20 m2, field E/N 1e-20 V m2 (10 Td).
f(e) is normalized by integral sqrt(e) f de = 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

QE, ME = sc.e, sc.m_e
GAMMA = np.sqrt(2 * QE / ME)              # speed of a 1 eV electron, m/s
UNIT = 1e-20
MASS_A, MASS_M = 40 * sc.atomic_mass, 28 * sc.atomic_mass

# round inputs of the example
PRESSURE_TORR, GAS_K = 0.2, 400.0
GAP, RADIUS, POWER = 0.03, 0.15, 20.0     # m, m, W
ION_MOBILITY_N = 4e21                     # ion mobility times density, 1/(V m s)
COULOMB_LOG = 14.0
VIB_K = 3000.0                            # vibrational temperature for sizing
RESIDENCE = 0.1                           # gas residence time, s
X_LOW, X_HIGH = 0.02, 0.20

GAS_N = PRESSURE_TORR * sc.torr / (sc.k * GAS_K)
GAS_EV = sc.k * GAS_K / QE
VOLUME = np.pi * RADIUS**2 * GAP
DIFF_LENGTH = GAP / np.pi
OMEGA = 2 * np.pi * 13.56e6
EE_COEFF = (QE / sc.epsilon_0)**2 * COULOMB_LOG / (24 * np.pi) / UNIT


def collisions(e, x, vib=1.0):
    """Elastic (weight, mass, sigma); inelastic name: (loss, weight, sigma)."""
    def ramp(threshold, height):
        return height * np.clip(1 - threshold / e, 0, None)
    elastic = [(1 - x, MASS_A, 0.5 + 2 * e / (1 + (e / 12)**2)),
               (x, MASS_M, 10.0 + 0 * e)]
    resonance = vib * 5 * np.exp(-((e - 2.4) / 0.7)**2) * (e > 0.6)
    inelastic = {"A_exc": (11.6, 1 - x, ramp(11.6, 1.5)),
                 "A_ion": (15.8, 1 - x, ramp(15.8, 4.0)),
                 "M_vib": (0.6, x, resonance),
                 "M_exc": (7.0, x, ramp(7.0, 1.5)),
                 "M_dis": (12.0, x, ramp(12.0, 1.2)),
                 "M_ion": (15.6, x, ramp(15.6, 2.5))}
    return elastic, inelastic


def transport(e, x, vib):
    """Total momentum-transfer cross section and elastic drag coefficient."""
    elastic, inelastic = collisions(e, x, vib)
    total = sum(w * s for w, _, s in elastic)
    total = total + sum(w * s for _, w, s in inelastic.values())
    drag = e**2 * sum(w * 2 * ME / mass * s for w, mass, s in elastic)
    return total, drag


def run(x, field, step=0.1, ee=0.0, hot=0.0, vib=1.0, rf=False):
    """Two-term Boltzmann solution by finite volumes, and its moments.
    ee: electron/gas density ratio; hot: excited/ground vibrational ratio."""
    n = int(round(40 / step))
    e = (np.arange(n) + 0.5) * step
    edge = np.arange(1, n) * step
    sigma_edge, drag = transport(edge, x, vib)
    heat = field**2 * edge / (3 * sigma_edge)
    if rf:
        ratio = OMEGA / (GAS_N * GAMMA * UNIT)
        heat = heat * sigma_edge**2 * edge / (sigma_edge**2 * edge + ratio**2)
    _, inelastic = collisions(e, x, vib)
    base = np.zeros((n, n))
    idx = np.arange(n)
    for name, (loss, w, s) in inelastic.items():
        shift = int(round(loss / step))
        rate = w * e * s * step
        j = idx[shift:]
        base[j, j] -= rate[j]
        base[j - shift, j] += rate[j]
        if name == "M_vib" and hot:
            base[j - shift, j - shift] -= hot * rate[j]
            base[j, j - shift] += hot * rate[j]
    lo, hi = idx[:-1], idx[1:]
    rhs = np.zeros(n)
    rhs[0] = 1.0
    f, mean = None, 0.0
    for _ in range(200 if ee else 1):
        diff, drift = heat + drag * GAS_EV, drag.copy()
        if f is not None:
            a1 = np.cumsum(np.sqrt(e) * f)[:-1] * step
            a2 = np.cumsum(e**1.5 * f)[:-1] * step
            a3 = (f.sum() - np.cumsum(f)[:-1]) * step
            drift = drift + 3 * EE_COEFF * ee * a1
            diff = diff + 2 * EE_COEFF * ee * (a2 + edge**1.5 * a3)
        left, right = diff / step - drift / 2, -diff / step - drift / 2
        mat = base.copy()
        mat[lo, lo] -= left
        mat[lo, hi] -= right
        mat[hi, lo] += left
        mat[hi, hi] += right
        mat[0] = np.sqrt(e) * step
        f = np.linalg.solve(mat, rhs)
        old, mean = mean, np.sum(e**1.5 * f) * step
        if abs(mean - old) < 1e-6 * mean:
            break
    slope = np.gradient(f, step)
    sigma_m, drag_c = transport(e, x, vib)
    k = {name: GAMMA * UNIT * np.sum(e * s * f) * step
         for name, (_, _, s) in inelastic.items()}
    loss = {name: v[0] * v[1] * k[name] for name, v in inelastic.items()}
    if hot:
        shift = int(round(0.6 / step))
        up = np.sum((e * inelastic["M_vib"][2])[shift:] * f[:-shift]) * step
        loss["M_vib"] -= hot * 0.6 * x * GAMMA * UNIT * up
    loss["elastic"] = GAMMA * UNIT * np.sum(drag_c * (f + GAS_EV * slope)) * step
    total = sum(loss.values())
    heating = -GAMMA * UNIT * field**2 / 3 * np.sum(e / sigma_m * slope) * step
    return dict(x=x, field=field, e=e, f=f, slope=slope, T=2 * mean / 3, k=k,
                loss=loss, cost=total, heating=heating, kd=k["M_dis"],
                ki=(1 - x) * k["A_ion"] + x * k["M_ion"],
                R=2 * POWER / QE * x * k["M_dis"] / total,
                ne=POWER / (QE * VOLUME * GAS_N * total),
                tail=np.sum((np.sqrt(e) * f)[e > 12]) * step)


WALL = ION_MOBILITY_N / (GAS_N * DIFF_LENGTH)**2   # needed k_i per eV of T


def sustained(x, wall_scale=1.0, **options):
    """Find the field at which ionization balances ambipolar wall loss.
    The loss uses D_a = mu_i T, which for hot electrons holds for a Maxwellian;
    in general D_e/mu_e takes the place of T, here an approximation."""
    def balance(field):
        s = run(x, field, **options)
        return np.log(max(s["ki"], 1e-40) / (wall_scale * WALL * s["T"]))
    return run(x, brentq(balance, 0.5, 20, xtol=1e-5), **options)


def monte_carlo(x, field, count=5000, warmup=1500, steps=5000):
    """Free flights and isotropic random collisions of single electrons."""
    rng = np.random.default_rng(7)
    grid = (np.arange(6000) + 0.5) * 0.01
    elastic, inelastic = collisions(grid, x)
    parts = [w * s for w, _, s in elastic]
    parts += [w * s for _, w, s in inelastic.values()]
    cumulative = np.cumsum(parts, axis=0) * np.sqrt(grid)
    top = cumulative[-1].max()
    cumulative /= top
    keep = np.array([1 - 2 * ME / m for _, m, _ in elastic] + [1.0] * 7)
    drop = np.array([0.0, 0.0] + [v[0] for v in inelastic.values()] + [0.0])
    dis = inelastic["M_dis"][2] * np.sqrt(grid)
    uz, perp = np.zeros(count), np.full(count, 4.0)
    sums = np.zeros(3)
    for step in range(steps):
        uz = uz + field / 2 * rng.exponential(1 / top, count)
        energy = uz**2 + perp
        cell = np.minimum((energy * 100).astype(int), len(grid) - 1)
        if step >= warmup:
            sums += energy.mean(), dis[cell].mean(), field * uz.mean()
        draw = rng.random(count)
        channel = np.zeros(count, dtype=int)
        for row in cumulative:
            channel += draw > row[cell]
        hit = channel < len(cumulative)
        after = np.maximum(energy * keep[channel] - drop[channel], 0)
        cosine = rng.uniform(-1, 1, count)
        uz = np.where(hit, np.sqrt(after) * cosine, uz)
        perp = np.where(hit, after * (1 - cosine**2), perp)
    mean, kd, power = sums / (steps - warmup)
    return 2 * mean / 3, kd * GAMMA * UNIT, power * GAMMA * UNIT


def maxwell_rate(height, threshold, T):
    """Closed form for sigma = height*(1 - threshold/e) and a Maxwellian."""
    return height * UNIT * np.sqrt(8 * QE * T / (np.pi * ME)) * np.exp(-threshold / T)


def maxwell_temperature(x):
    def balance(T):
        ki = (1 - x) * maxwell_rate(4.0, 15.8, T) + x * maxwell_rate(2.5, 15.6, T)
        return np.log(ki / (WALL * T))
    return brentq(balance, 0.5, 15)


# ---- main scan ----
fractions = [0.0, X_LOW, 0.05, 0.1, X_HIGH, 0.4]
scan = [sustained(x) for x in fractions]
low, high = scan[1], scan[4]
drop_T, gain_R = low["T"] - high["T"], high["R"] / low["R"]
print(f"pressure {PRESSURE_TORR} Torr, gas {GAS_K:.0f} K, N = {GAS_N:.3e} m^-3")
print(f"gap {GAP*100:.0f} cm, radius {RADIUS*100:.0f} cm, electron power {POWER:.0f} W")
print(f"ion mobility*N = {ION_MOBILITY_N:.1e} /(V m s), L = {DIFF_LENGTH*100:.3f} cm")
print("x | E/N Td | T eV | k_d m3/s | Lambda eV m3/s | R atoms/s")
for s in scan:
    print(f"{s['x']:.2f} | {10*s['field']:.1f} | {s['T']:.3f} | {s['kd']:.3e}"
          f" | {s['cost']:.3e} | {s['R']:.3e}")
assert all(a["T"] > b["T"] for a, b in zip(scan[:4], scan[1:5]))
assert all(a["R"] < b["R"] for a, b in zip(scan[:4], scan[1:5]))

# ---- power balance and energy-flux relation ----
for s in (low, high):
    assert abs(s["heating"] / s["cost"] - 1) < 0.02
probe = 2.0
e, f = high["e"], high["f"]
sig, drag = transport(np.array([probe]), X_HIGH, 1.0)
f_p, df_p = np.interp(probe, e, f), np.interp(probe, e, high["slope"])
flux = (-high["field"]**2 * probe / (3 * sig[0]) * df_p
        - drag[0] * (f_p + GAS_EV * df_p))
crossing = {}
for name, (loss, w, s) in collisions(e, X_HIGH)[1].items():
    window = (e > probe) & (e < probe + loss)
    crossing[name] = w * np.sum((e * s * f)[window]) * 0.1
flux_sum = sum(crossing.values())
assert abs(flux / flux_sum - 1) < 0.03
print(f"x=0.20, flux through 2 eV: slope side / collision side = {flux/flux_sum:.4f}")
print(f"vibrational part of that flux: {100*crossing['M_vib']/flux_sum:.1f} %")

# ---- independent particle simulation and grid check ----
mc_T, mc_kd, mc_power = monte_carlo(X_HIGH, high["field"])
print(f"Monte Carlo x=0.20: T {mc_T:.3f} eV, k_d {mc_kd:.3e} m3/s")
print(f"Monte Carlo heating {mc_power:.3e} eV m3/s")
assert abs(mc_T / high["T"] - 1) < 0.04
assert abs(mc_kd / high["kd"] - 1) < 0.10      # sampling noise in the tail
assert abs(mc_power / high["cost"] - 1) < 0.06
fine = run(X_HIGH, high["field"], step=0.05)
assert abs(fine["T"] / high["T"] - 1) < 0.01
assert abs(fine["kd"] / high["kd"] - 1) < 0.03

# ---- why: power shares, tail, and the terms of ln R ----
for s in (low, high):
    share = {n: 100 * v / s["cost"] for n, v in s["loss"].items()}
    print(f"x={s['x']:.2f} power %: " + ", ".join(f"{n} {v:.1f}" for n, v in share.items()))
    print(f"  n_e {s['ne']:.2e} m^-3, k_i {s['ki']:.2e} m3/s, above 12 eV {100*s['tail']:.2f} %")
print(f"T drop {drop_T:.3f} eV, R ratio {gain_R:.3f}")
print(f"ln R terms: x {np.log(X_HIGH/X_LOW):+.3f}, k_d {np.log(high['kd']/low['kd']):+.3f},"
      f" Lambda {-np.log(high['cost']/low['cost']):+.3f}")

# ---- Maxwellian comparison ----
T_test = 3.0
direct = quad(lambda u: GAMMA * UNIT * u * 1.2 * (1 - 12 / u) * 2 / np.sqrt(np.pi)
              * T_test**-1.5 * np.exp(-u / T_test) * 1e16, 12, 120)[0] / 1e16
assert abs(direct / maxwell_rate(1.2, 12, T_test) - 1) < 1e-6
naive = maxwell_rate(1.2, 12, high["T"]) / maxwell_rate(1.2, 12, low["T"])
actual = high["kd"] / low["kd"]
print(f"k_d ratio: actual {actual:.3f}, Maxwellian at same T {naive:.3f}")
assert actual > naive
mt = [maxwell_temperature(x) for x in (X_LOW, X_HIGH)]
print(f"Maxwellian particle balance: T {mt[0]:.3f} -> {mt[1]:.3f} eV")
assert abs(mt[1] - mt[0]) < 0.25 * drop_T

# ---- counter-cases ----
frozen = run(X_HIGH, low["field"])
print(f"x=0.20 at field of x=0.02: T {frozen['T']:.3f} eV, k_d {frozen['kd']:.2e} m3/s")
print(f"  ionization / wall loss = {frozen['ki']/(WALL*frozen['T']):.2e}")
assert frozen["kd"] < 0.5 * high["kd"]
no_vib = sustained(X_HIGH, vib=0.0)
print(f"x=0.20 without vibrational loss: T {no_vib['T']:.3f} eV, R {no_vib['R']:.3e} /s")
assert no_vib["T"] > high["T"] and no_vib["R"] > high["R"]

# ---- neglected effects, each for both mixtures ----
hot = np.exp(-0.6 * QE / (sc.k * VIB_K))
cases = {
    "own e-e collisions": [sustained(s["x"], step=0.2, ee=s["ne"] / GAS_N)
                           for s in (low, high)],
    f"vibrations at {VIB_K:.0f} K": [sustained(x, hot=hot) for x in (X_LOW, X_HIGH)],
    "13.56 MHz field, cycle-averaged heating": [sustained(x, rf=True) for x in (X_LOW, X_HIGH)],
    "half wall loss": [sustained(x, wall_scale=0.5) for x in (X_LOW, X_HIGH)],
    "double wall loss": [sustained(x, wall_scale=2.0) for x in (X_LOW, X_HIGH)]}
print("neglected effect: T at x=0.02, T at x=0.20 (eV), R ratio")
for name, (a, b) in cases.items():
    print(f"  {name}: {a['T']:.3f}, {b['T']:.3f}, {b['R']/a['R']:.3f}")
    assert a["T"] > b["T"] and b["R"] > a["R"]
dense = [sustained(x, step=0.2, ee=3e-5) for x in (X_LOW, X_HIGH)]
print(f"n_e/N = 3e-5: T {dense[0]['T']:.3f} -> {dense[1]['T']:.3f} eV,"
      f" R ratio {dense[1]['R']/dense[0]['R']:.3f}")
assert abs(dense[0]["T"] - dense[1]["T"]) < drop_T
pair = 2.5 + 0.5 * np.log(MASS_A / (2 * np.pi * ME))   # wall energy per pair / T
wall = [s["ki"] * pair * s["T"] / s["cost"] for s in (low, high)]
print(f"wall energy / collisional loss: {100*wall[0]:.1f} %, {100*wall[1]:.1f} %")
corrected = gain_R * (1 + wall[0]) / (1 + wall[1])
print(f"R ratio with wall energy included: {corrected:.3f}")
assert corrected > 1
sigma_T = transport(np.array([1.5 * high["T"]]), X_HIGH, 1.0)[0][0]
print(f"mean free path at mean energy, x=0.20: {1e3/(GAS_N*sigma_T*UNIT):.2f} mm")
print(f"n_e/N: {low['ne']/GAS_N:.2e}, {high['ne']/GAS_N:.2e}")
print(f"molecules dissociated in {RESIDENCE} s, x=0.02 and 0.20:"
      f" {100*low['ne']*low['kd']*RESIDENCE:.2f} %, {100*high['ne']*high['kd']*RESIDENCE:.2f} %")
print("success")
```

It prints:

```
pressure 0.2 Torr, gas 400 K, N = 4.828e+21 m^-3
gap 3 cm, radius 15 cm, electron power 20 W
ion mobility*N = 4.0e+21 /(V m s), L = 0.955 cm
x | E/N Td | T eV | k_d m3/s | Lambda eV m3/s | R atoms/s
0.00 | 47.3 | 3.862 | 1.014e-16 | 2.155e-15 | 0.000e+00
0.02 | 48.9 | 3.778 | 9.417e-17 | 2.375e-15 | 1.980e+17
0.05 | 51.1 | 3.672 | 8.565e-17 | 2.704e-15 | 3.954e+17
0.10 | 54.5 | 3.529 | 7.539e-17 | 3.245e-15 | 5.800e+17
0.20 | 60.4 | 3.313 | 6.253e-17 | 4.297e-15 | 7.266e+17
0.40 | 70.3 | 2.998 | 4.903e-17 | 6.270e-15 | 7.809e+17
x=0.20, flux through 2 eV: slope side / collision side = 0.9923
vibrational part of that flux: 83.4 %
Monte Carlo x=0.20: T 3.314 eV, k_d 6.309e-17 m3/s
Monte Carlo heating 4.311e-15 eV m3/s
x=0.02 power %: A_exc 76.9, A_ion 4.7, M_vib 3.0, M_exc 13.3, M_dis 1.0, M_ion 0.1, elastic 1.1
  n_e 5.13e+15 m^-3, k_i 7.11e-18 m3/s, above 12 eV 3.83 %
x=0.20 power %: A_exc 22.7, A_ion 1.9, M_vib 19.3, M_exc 51.6, M_dis 3.5, M_ion 0.4, elastic 0.5
  n_e 2.84e+15 m^-3, k_i 6.23e-18 m3/s, above 12 eV 2.43 %
T drop 0.465 eV, R ratio 3.671
ln R terms: x +2.303, k_d -0.409, Lambda -0.593
k_d ratio: actual 0.664, Maxwellian at same T 0.600
Maxwellian particle balance: T 1.700 -> 1.711 eV
x=0.20 at field of x=0.02: T 3.011 eV, k_d 3.08e-17 m3/s
  ionization / wall loss = 3.03e-01
x=0.20 without vibrational loss: T 3.504 eV, R 8.965e+17 /s
neglected effect: T at x=0.02, T at x=0.20 (eV), R ratio
  own e-e collisions: 3.772, 3.310, 3.669
  vibrations at 3000 K: 3.780, 3.335, 3.750
  13.56 MHz field, cycle-averaged heating: 3.754, 3.280, 3.661
  half wall loss: 3.676, 3.134, 3.087
  double wall loss: 3.896, 3.505, 4.317
n_e/N = 3e-5: T 3.668 -> 3.248 eV, R ratio 3.640
wall energy / collisional loss: 8.1 %, 3.5 %
R ratio with wall energy included: 3.836
mean free path at mean energy, x=0.20: 2.25 mm
n_e/N: 1.06e-06, 5.88e-07
molecules dissociated in 0.1 s, x=0.02 and 0.20: 4.83 %, 1.77 %
success
```
